# Polarization Reversal and the Midgap Tunnelling Exponent in the Franz Model: verification in Python

```python
# RESULT UNDER TEST
# In the symmetric Franz two-band model the decay constant is
#   kappa(w) = kappa0*sqrt(1-(w/D)^2),  kappa0 = sqrt(m*D)/hbar,
# w = carrier energy minus local midgap energy, D = half the gap, m = edge mass.
# It is stationary at w=0. A film at midgap everywhere therefore has no
# first-order change of its exponent S = 2*integral(kappa dx) under a small shift.
# Interface prefactors, detuning and tilted baselines can restore linear effects.
# Units: nm, eV, V; polarization in C/m^2 inside the program.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import expit

# Inputs: round parameters in the rough regime of thin ferroelectric hafnia
gap, mass, thickness = 5.6, 0.4, 2.0
polarization, eps_film = 0.10, 30.0
screen_1, eps_1 = 0.04, 8.0
screen_2, eps_2 = 0.06, 3.0
detuning, read_bias, built_in = 0.8, 0.1, 0.2
temperature, eps_optical = 300.0, 4.5
mass_c, mass_v = 0.4, 0.6
coercive_field, breakdown_field = 2.0, 5.0  # MV/cm, rough

half_gap = gap / 2
hbar2_over_me = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2
hbar_v = np.sqrt(hbar2_over_me * half_gap / mass)            # eV nm
kappa0 = np.sqrt(mass * half_gap / hbar2_over_me)
S0 = 2 * kappa0 * thickness
kT = const.k * temperature / const.e


def franz(w):
    return kappa0 * np.sqrt(1 - (w / half_gap)**2)


def franz_slope(w):
    return -kappa0 * w / (half_gap**2 * np.sqrt(1 - (w / half_gap)**2))


# Dispersion: complex wave number from the two-band Hamiltonian itself
sigma_x = np.array([[0.0, 1.0], [1.0, 0.0]])
sigma_z = np.diag([1.0, -1.0])


def kappa_from_hamiltonian(w):
    matrix = sigma_x @ (w * np.eye(2) - half_gap * sigma_z) / hbar_v
    return np.max(np.abs(np.linalg.eigvals(matrix).imag))


for w in np.linspace(-2.5, 2.5, 11):
    assert abs(kappa_from_hamiltonian(w) - franz(w)) < 1e-9


def upper_band(k):
    return np.linalg.eigvalsh(half_gap * sigma_z + hbar_v * k * sigma_x)[1]


dk = 0.01
curvature = (upper_band(dk) - 2 * upper_band(0.0) + upper_band(-dk)) / dk**2
edge_mass = hbar2_over_me / curvature
assert abs(edge_mass / mass - 1) < 1e-3
step = 1e-3


def numeric_slope(w):
    return (kappa_from_hamiltonian(w + step)
            - kappa_from_hamiltonian(w - step)) / (2 * step)


assert abs(numeric_slope(0.0)) < 1e-8
assert abs(numeric_slope(detuning) / franz_slope(detuning) - 1) < 1e-5
second = (kappa_from_hamiltonian(step) - 2 * kappa_from_hamiltonian(0.0)
          + kappa_from_hamiltonian(-step)) / step**2
assert abs(second / (-kappa0 / half_gap**2) - 1) < 1e-4

# Electrostatics: closed formula for the film potential at its two faces
l1, l2 = screen_1 / eps_1, screen_2 / eps_2
series_length = l1 + l2 + thickness / eps_film
eps0_nm = const.epsilon_0 * 1e9  # C/m^2 divided by this gives V/nm
sigma = polarization * (thickness / eps_film) / series_length
shift_1, shift_2 = sigma * l1 / eps0_nm, sigma * l2 / eps0_nm


def bias_faces(voltage):
    charge_field = voltage / series_length
    return voltage / 2 - charge_field * l1, -voltage / 2 + charge_field * l2


def poisson_faces(pol, voltage):
    # Finite volumes with linear screening in both electrodes
    h, n_metal, n_film = 0.001, 800, int(round(thickness / 0.001))
    counts = [n_metal, n_film, n_metal]
    eps = np.repeat([eps_1, eps_film, eps_2], counts)
    stiff = np.repeat([eps_1 / screen_1**2, 0, eps_2 / screen_2**2], counts)
    rest = np.repeat([voltage / 2, 0, -voltage / 2], counts)
    p = np.repeat([0, pol / eps0_nm, 0], counts)
    diagonal = (eps[:-1] + eps[1:]) / h + h / 2 * (stiff[:-1] + stiff[1:])
    source = stiff * rest
    rhs = h / 2 * (source[:-1] + source[1:]) + p[:-1] - p[1:]
    rhs[0] += eps[0] / h * voltage / 2
    rhs[-1] -= eps[-1] / h * voltage / 2
    bands = np.zeros((3, len(diagonal)))
    bands[0, 1:] = -eps[1:-1] / h
    bands[1] = diagonal
    bands[2, :-1] = -eps[1:-1] / h
    phi = solve_banded((1, 1), bands, rhs)
    return phi[n_metal - 1], phi[n_metal + n_film - 1]


for pol, voltage in [(polarization, 0.0), (0.0, read_bias),
                     (-polarization, read_bias)]:
    sign = pol / polarization
    b1, b2 = bias_faces(voltage)
    expected = (b1 - sign * shift_1, b2 + sign * shift_2)
    assert np.allclose(poisson_faces(pol, voltage), expected, atol=1e-4)

# WKB exponents by Gauss quadrature
nodes, weights = np.polynomial.legendre.leggauss(32)
s_nodes, s_weights = (nodes + 1) / 2, weights / 2
delta = -shift_1 + (shift_1 + shift_2) * s_nodes
mean_shift = s_weights @ delta
mean_square = s_weights @ delta**2
assert np.isclose(mean_square,
                  (shift_1**2 - shift_1 * shift_2 + shift_2**2) / 3)


def exponent(w_nodes, decay=franz):
    return 2 * thickness * (decay(w_nodes) @ s_weights)


change = exponent(delta) - S0
change_formula = -S0 * mean_square / (2 * half_gap**2)
assert abs(change / change_formula - 1) < 0.01
half_change = exponent(delta / 2) - S0
assert abs(change / half_change - 4) < 0.02


# Full scattering solution, integrated from the exit face to the entry face
def log_transmission(scale, sign, offset=0.0, r_left=0.5, r_right=0.5):
    length = scale * thickness

    def equations(x, y):
        w = offset + sign * (-shift_1 + (shift_1 + shift_2) * x / length)
        return [-(half_gap + w) * y[1] / hbar_v,
                -(half_gap - w) * y[0] / hbar_v]

    start = np.array([1.0, -1j * r_right], dtype=complex)
    sol = solve_ivp(equations, (length, 0.0), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    a, b = sol.y[:, -1]
    amplitude = 2 / (a + 1j * b / r_left)
    return np.log(abs(amplitude)**2 * r_right / r_left)


def scattering_exponent(sign, offset=0.0):
    # Thickness difference removes the thickness-independent prefactor
    return (log_transmission(3, sign, offset)
            - log_transmission(4, sign, offset))


S_plus, S_minus, S_zero = [scattering_exponent(s) for s in (1, -1, 0)]
assert abs(S_zero - S0) < 1e-5
assert abs(S_minus - S_plus) < 2e-3
assert abs((S_plus + S_minus) / 2 - S_zero - change_formula) < 5e-4

# Reversal when the film is detuned from midgap
detuned_log = exponent(detuning - delta) - exponent(detuning + delta)
detuned_formula = -4 * thickness * franz_slope(detuning) * mean_shift
detuned_scattering = (scattering_exponent(-1, detuning)
                      - scattering_exponent(1, detuning))
assert abs(detuned_log / detuned_formula - 1) < 0.02
assert abs(detuned_scattering - detuned_log) < 3e-3


# One-band barrier of the same height and mass
def one_band(w):
    return np.sqrt(2 * mass * (half_gap - w) / hbar2_over_me)


S_one = exponent(np.zeros_like(delta), one_band)
one_band_log = exponent(-delta, one_band) - exponent(delta, one_band)
assert abs(one_band_log / (S_one * mean_shift / half_gap) - 1) < 0.02


# Interface prefactor: linear reversal term independent of thickness
def interface_log(r_left, r_right):
    c_left = (1 - r_left**2) / (1 + r_left**2)
    c_right = (1 - r_right**2) / (1 + r_right**2)
    return 2 * (c_right * shift_2 - c_left * shift_1) / half_gap


def full_reversal(scale, r_left, r_right):
    return (log_transmission(scale, 1, 0.0, r_left, r_right)
            - log_transmission(scale, -1, 0.0, r_left, r_right))


assert abs(full_reversal(1, 1.0, 1.0)) < 1e-6
equal_full = full_reversal(1, 0.5, 0.5)
opposed_full = full_reversal(1, 2.0, 0.5)
assert abs(equal_full - interface_log(0.5, 0.5)) < 4e-3
assert abs(full_reversal(4, 2.0, 0.5) - interface_log(2.0, 0.5)) < 6e-3
interface_limit = 2 * (shift_1 + shift_2) / half_gap

# Thermal spread and read bias, exponent only
energy = np.linspace(-0.8, 0.8, 4001)
de = energy[1] - energy[0]


def boosted(w_nodes):
    return np.exp(S0 - exponent(energy[:, None] + w_nodes[None, :]))


thermal_window = expit(energy / kT) * expit(-energy / kT) / kT
thermal_log = np.log(np.sum(thermal_window * boosted(0 * delta)) * de)
thermal_formula = S0 * np.pi**2 * kT**2 / (6 * half_gap**2)
assert abs(thermal_log / thermal_formula - 1) < 0.03
thermal_reversal = np.log(np.sum(thermal_window * boosted(delta))
                          / np.sum(thermal_window * boosted(-delta)))
assert abs(thermal_reversal) < 1e-9


def baseline(voltage):
    left, right = bias_faces(voltage)
    return left + (right - left) * s_nodes


def cross_term(base):
    return 2 * S0 / half_gap**2 * (s_weights @ (base * delta))


bias_window = (expit(-(energy - read_bias / 2) / kT)
               - expit(-(energy + read_bias / 2) / kT))
read_profile = baseline(read_bias)
bias_log = np.log(np.sum(bias_window * boosted(read_profile + delta))
                  / np.sum(bias_window * boosted(read_profile - delta)))
assert abs(bias_log / cross_term(read_profile) - 1) < 0.1
built_profile = baseline(built_in)
built_log = exponent(built_profile - delta) - exponent(built_profile + delta)
assert abs(built_log / cross_term(built_profile) - 1) < 0.1


# Unequal edge masses
def unequal(w):
    inverse = 1 / (mass_c * (half_gap - w)) + 1 / (mass_v * (half_gap + w))
    return np.sqrt(2 / (hbar2_over_me * inverse))


stationary = half_gap - gap / (1 + np.sqrt(mass_c / mass_v))
search = minimize_scalar(lambda w: -unequal(w), bounds=(-2.5, 2.5),
                         method="bounded", options={"xatol": 1e-9})
assert abs(search.x - stationary) < 1e-5
mass_log = exponent(-delta, unequal) - exponent(delta, unequal)

# Image energy at mid-film between two ideal metals
n = np.arange(1, 20001)
partial = np.cumsum((-1.0)**(n + 1) / n)
image_sum = (partial[-1] + partial[-2]) / 2
assert abs(image_sum - np.log(2)) < 1e-8
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
image = coulomb * np.log(2) / (eps_optical * thickness)
image_drop = S0 * (1 - np.sqrt(1 - 2 * image / gap))

# Field magnitudes, 1 V/nm = 10 MV/cm
depolarizing = 10 * (shift_1 + shift_2) / thickness
read_field = 10 * abs(np.subtract(*bias_faces(read_bias))) / thickness
built_field = 10 * abs(np.subtract(*bias_faces(built_in))) / thickness
field_sum = depolarizing + read_field + built_field


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Gap", gap, "eV", 1)
show("Edge mass", mass, "electron masses", 1)
show("Film thickness", thickness, "nm", 1)
show("Polarization", polarization * 100, "uC/cm2", 1)
show("Film relative permittivity", eps_film, "", 0)
print(f"Electrode 1: screening {screen_1} nm, permittivity {eps_1}")
print(f"Electrode 2: screening {screen_2} nm, permittivity {eps_2}")
show("Electrode length l1", l1, "nm", 3)
show("Electrode length l2", l2, "nm", 3)
show("Screening charge", sigma * 100, "uC/cm2", 3)
show("Shift magnitude at face 1", shift_1, "eV")
show("Shift magnitude at face 2", shift_2, "eV")
show("Mean shift", mean_shift, "eV")
show("Mean square shift", mean_square, "eV^2", 5)
show("Midgap decay constant", kappa0, "1/nm")
show("Midgap exponent S0", S0)
print(f"Midgap WKB transmission factor exp(-S0): {np.exp(-S0):.3e}")
show("Change of S at midgap, quadrature", change, "", 5)
show("Change of S at midgap, formula", change_formula, "", 5)
show("Change of S for half the shift", half_change, "", 5)
show("Exponent from scattering, no shift", S_zero)
show("Scattering exponent difference on reversal", S_minus - S_plus, "", 5)
show("Detuning above midgap", detuning, "eV", 1)
show("Detuned exponent difference on reversal, quadrature", detuned_log)
show("Detuned exponent difference on reversal, linear formula", detuned_formula)
show("Detuned exponent difference on reversal, scattering", detuned_scattering)
show("Detuned on/off ratio, exponent only", np.exp(detuned_log), "", 3)
show("One-band exponent", S_one)
show("One-band log ratio, exponent only", one_band_log)
show("One-band on/off ratio, exponent only", np.exp(one_band_log), "", 3)
show("Interface log ratio r=0.5,0.5, formula", interface_log(0.5, 0.5))
show("Full log ratio r=0.5,0.5", equal_full)
show("Interface log ratio r=2,0.5, formula", interface_log(2.0, 0.5))
show("Full log ratio r=2,0.5", opposed_full)
show("Leading interface log-ratio limit", interface_limit)
show("Temperature", temperature, "K", 0)
show("Thermal rise of log conductance", thermal_log, "", 5)
show("Thermionic exponent, half gap over kT", half_gap / kT, "", 1)
show("Read bias", read_bias, "V", 1)
show("Log ratio from read bias, exponent only", bias_log, "", 5)
show("Built-in voltage", built_in, "V", 1)
show("Log ratio from built-in voltage, exponent only", built_log, "", 5)
print(f"Unequal masses: conduction {mass_c}, valence {mass_v} electron masses")
show("Stationary point above midgap, unequal masses", stationary, "eV")
show("Log ratio at midgap, unequal masses, exponent only", mass_log)
show("Optical permittivity", eps_optical, "", 1)
show("Image energy at mid-film, each band edge", image, "eV")
show("Fall of S if that narrowing filled the film", image_drop)
show("Depolarizing field", depolarizing, "MV/cm", 3)
show("Read field in film", read_field, "MV/cm", 3)
show("Built-in field in film", built_field, "MV/cm", 3)
show("Sum of the three field magnitudes", field_sum, "MV/cm", 3)
show("Rough coercive field, input", coercive_field, "MV/cm", 0)
show("Rough breakdown field, input", breakdown_field, "MV/cm", 0)
print("verified")
```

Running it gives:

```
Gap: 5.6 eV
Edge mass: 0.4 electron masses
Film thickness: 2.0 nm
Polarization: 10.0 uC/cm2
Film relative permittivity: 30
Electrode 1: screening 0.04 nm, permittivity 8.0
Electrode 2: screening 0.06 nm, permittivity 3.0
Electrode length l1: 0.005 nm
Electrode length l2: 0.020 nm
Screening charge: 7.273 uC/cm2
Shift magnitude at face 1: 0.0411 eV
Shift magnitude at face 2: 0.1643 eV
Mean shift: 0.0616 eV
Mean square shift: 0.00731 eV^2
Midgap decay constant: 3.8338 1/nm
Midgap exponent S0: 15.3353
Midgap WKB transmission factor exp(-S0): 2.188e-07
Change of S at midgap, quadrature: -0.00715
Change of S at midgap, formula: -0.00715
Change of S for half the shift: -0.00179
Exponent from scattering, no shift: 15.3353
Scattering exponent difference on reversal: 0.00000
Detuning above midgap: 0.8 eV
Detuned exponent difference on reversal, quadrature: 0.2014
Detuned exponent difference on reversal, linear formula: 0.2012
Detuned exponent difference on reversal, scattering: 0.2014
Detuned on/off ratio, exponent only: 1.223
One-band exponent: 21.6874
One-band log ratio, exponent only: 0.4773
One-band on/off ratio, exponent only: 1.612
Interface log ratio r=0.5,0.5, formula: 0.0528
Full log ratio r=0.5,0.5: 0.0528
Interface log ratio r=2,0.5, formula: 0.0880
Full log ratio r=2,0.5: 0.0765
Leading interface log-ratio limit: 0.1467
Temperature: 300 K
Thermal rise of log conductance: 0.00216
Thermionic exponent, half gap over kT: 108.3
Read bias: 0.1 V
Log ratio from read bias, exponent only: -0.00289
Built-in voltage: 0.2 V
Log ratio from built-in voltage, exponent only: -0.00580
Unequal masses: conduction 0.4, valence 0.6 electron masses
Stationary point above midgap, unequal masses: -0.2829 eV
Log ratio at midgap, unequal masses, exponent only: 0.0739
Optical permittivity: 4.5
Image energy at mid-film, each band edge: 0.1109 eV
Fall of S if that narrowing filled the film: 0.3068
Depolarizing field: 1.027 MV/cm
Read field in film: 0.364 MV/cm
Built-in field in film: 0.727 MV/cm
Sum of the three field magnitudes: 2.118 MV/cm
Rough coercive field, input: 2 MV/cm
Rough breakdown field, input: 5 MV/cm
verified
```
